# Helium's adiabatic-connection curve by Newton maximization of Lieb's functional: a program that tests the result

```python
# Adiabatic connection of He by Lieb maximization with FCI at every coupling lam.
# H = T + lam W + v_b,  v_b = v_ext + (1-lam) v_FA + sum_t b_t g_t,  v_FA = v_H[rho]/2,
# rho = FCI density at lam=1.  G(b) = E0[v_b] - int v_b rho,  F(lam) = max_b G.
# chi_AB = -2 sum_n <0|A|n><n|B|0>/(En-E0) is the interacting static response.
# Under test: grad G = int g (rho_b - rho); Hessian = chi_gg; Newton is quadratic;
# dF/dlam = <W> if v_FA is among the g, else <W> - int v_FA (rho_lam - rho);
# d<W>/dlam = chi_WW - chi_Wg chi_gg^-1 chi_gW, at lam=0 twice the Goerling-Levy E_GL2.
# Internal units: hartree, bohr.  Printed: eV, angstrom.
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc
from pyscf import gto, fci

EV = pc['Hartree energy in eV'][0]
A0 = pc['Bohr radius'][0] * 1e10
shells = [(0, 13, 0.18, 2.4), (1, 4, 0.9, 2.8), (2, 2, 4.0, 3.2)]  # l, count, 1/A^2, ratio
gam_ang = 0.36 * 3.0 ** np.arange(5)
basis = [[l, [a * q ** k * A0 ** 2, 1.0]] for l, m, a, q in shells for k in range(m)]
mol = gto.M(atom='He 0 0 0', basis={'He': basis}, verbose=0)
n = mol.nao
ang = np.concatenate([[mol.bas_angular(i)] * (2 * mol.bas_angular(i) + 1) for i in range(mol.nbas)])
ex = np.concatenate([[mol.bas_exp(i)[0]] * (2 * mol.bas_angular(i) + 1) for i in range(mol.nbas)])
S = mol.intor('int1e_ovlp')
sv, su = np.linalg.eigh(S)
X = su @ np.diag(sv ** -0.5) @ su.T
t1 = X @ mol.intor('int1e_kin') @ X
vext1 = X @ mol.intor('int1e_nuc') @ X
eri = np.einsum('pqrs,pa,qb,rc,sd->abcd', mol.intor('int2e'), X, X, X, X, optimize=True)
erim = eri.reshape(n * n, n * n)
coul = lambda d: (erim @ d.ravel()).reshape(n, n)
asum = ex[:, None] + ex[None, :]
gauss1 = [X @ (S * (asum / (asum + g * A0 ** 2)) ** (ang[:, None] + 1.5)) @ X for g in gam_ang]
gauss1 = [0.5 * (g + g.T) for g in gauss1]

# totally symmetric singlet pair basis from reflection parities
pt = 0.01 * np.array([0.3, 0.5, 0.8])
av = mol.eval_gto('GTOval_sph', np.array([pt, pt * [-1, 1, 1], pt * [1, -1, 1], pt * [1, 1, -1]]))
par = sum((av[0] * av[k + 1] < 0).astype(int) * 2 ** k for k in range(3))
pairs = [(p, q) for p in range(n) for q in range(p, n) if par[p] == par[q]]
P = np.zeros((n * n, len(pairs)))
for k, (p, q) in enumerate(pairs):
    P[p * n + q, k] = P[q * n + p, k] = 1.0 if p == q else 2 ** -0.5
I = np.eye(n)
two = lambda h: np.kron(h, I) + np.kron(I, h)
lift = lambda h: P.T @ two(h) @ P
Wfull = eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
Wfull = 0.5 * (Wfull + Wfull.T)
T, W, Vext = lift(t1), P.T @ Wfull @ P, lift(vext1)
def rdm(c):
    C = (P @ c).reshape(n, n)
    return 2 * C @ C.T
e1, u1 = np.linalg.eigh(T + W + Vext)
E_fci, c1 = e1[0], u1[:, 0]
D1 = rdm(c1)
vfa1 = 0.5 * coul(D1)
VFA = lift(vfa1)
g1 = np.array(gauss1 + [vext1, vfa1])
ops = np.array([lift(g) for g in g1])
nt = len(ops)

def response(st, A, B):
    c, U = st['c'], st['U'][:, 1:]
    return -2 * (((A @ c) @ U) / st['gap']) @ ((B @ c) @ U).T

def evaluate(lam, b, o=ops):
    V = Vext + (1 - lam) * VFA + np.tensordot(b, o, 1)
    H = T + lam * W + V
    E, U = np.linalg.eigh(H)
    c = U[:, 0]
    st = dict(b=b, H=H, E=E[0], U=U, c=c, gap=E[1:] - E[0], G=E[0] - c1 @ V @ c1,
              grad=(o @ c) @ c - (o @ c1) @ c1, W=c @ W @ c, T=c @ T @ c)
    st['chi'] = response(st, o, o)
    st['step'] = np.linalg.solve(-st['chi'], st['grad'])
    st['dec'] = st['grad'] @ st['step']
    return st

def maximize(lam, b, o=ops):
    st = evaluate(lam, b, o)
    hist = [st['dec']]
    for _ in range(60):
        if st['dec'] < 1e-18:
            st['hist'] = hist
            return st
        t = 1.0
        while True:
            new = evaluate(lam, st['b'] + t * st['step'], o)
            if st['dec'] < 1e-9 or new['G'] >= st['G'] + 1e-4 * t * st['dec']:
                break
            t *= 0.5
            assert t > 1e-8
        st = new
        hist.append(st['dec'])
    raise AssertionError('Newton did not converge')

def slope(st):
    Wl = W[None]
    cgw = response(st, ops, Wl)[:, 0]
    return response(st, Wl, Wl)[0, 0] - cgw @ np.linalg.solve(st['chi'], cgw)

# gradient and Hessian away from the maximum
rng = np.random.default_rng(1)
bt, h = 0.05 * rng.standard_normal(nt), 3e-4
st = evaluate(0.5, bt)
err_g = err_h = 0.0
for k in range(nt):
    up, dn = evaluate(0.5, bt + h * np.eye(nt)[k]), evaluate(0.5, bt - h * np.eye(nt)[k])
    err_g = max(err_g, abs((up['G'] - dn['G']) / (2 * h) - st['grad'][k]))
    err_h = max(err_h, abs((up['grad'] - dn['grad']) / (2 * h) - st['chi'][k]).max())
assert err_g < 2e-6 and err_h < 2e-6 and abs(st['grad']).max() > 1e-3
c = st['c']
gc = ops @ c
rhs = gc - np.outer(gc @ c, c)
xs = np.linalg.solve(st['H'] - st['E'] * np.eye(len(c)) + np.outer(c, c), -rhs.T)
assert abs(2 * gc @ xs - st['chi']).max() < 1e-8

# the curve, by continuation from lam = 1
xg, wg = np.polynomial.legendre.leggauss(8)
nodes, wts = 0.5 * (xg + 1), 0.5 * wg
table = [1.0, 0.75, 0.5, 0.25, 0.0]
sol, b = {}, np.zeros(nt)
for lam in sorted(list(nodes) + table, reverse=True):
    sol[lam] = maximize(lam, b)
    b = sol[lam]['b']
    s_ = sol[lam]
    assert np.linalg.eigvalsh(s_['chi'])[-1] < 0
    assert abs(s_['G'] - s_['T'] - lam * s_['W']) < 1e-7
    assert slope(s_) < 0
assert np.all(np.diff([sol[l]['W'] for l in sorted(sol)]) < 0)
s0, sh, s1 = sol[0.0], sol[0.5], sol[1.0]
Ts, W0, F1 = s0['G'], s0['W'], c1 @ (T + W) @ c1
intW = sum(w * sol[l]['W'] for l, w in zip(nodes, wts))
assert abs(intW - (F1 - Ts)) < 1e-6
Ec = intW - W0

# independent FCI at lam = 1/2, and global ground state without symmetry
h1 = t1 + vext1 + 0.5 * vfa1 + np.tensordot(sh['b'], g1, 1)
rot = np.linalg.eigh(h1)[1]
solver = fci.direct_spin1.FCI()
solver.verbose, solver.conv_tol, solver.max_cycle = 0, 1e-12, 200
e_py = solver.kernel(rot.T @ h1 @ rot, 0.5 * np.einsum(
    'pqrs,pa,qb,rc,sd->abcd', eri, rot, rot, rot, rot, optimize=True), n, (1, 1))[0]
e_all = eigh(two(h1) + 0.5 * Wfull, eigvals_only=True, subset_by_index=[0, 1])
assert abs(e_py - sh['E']) < 1e-8 and abs(e_all[0] - sh['E']) < 1e-8 and e_all[1] - e_all[0] > 0.1

# order of convergence: decrement after one step from distance s and s/2, at lam = 1
d = rng.standard_normal(nt)
d /= np.linalg.norm(d)
after = {'exact': [], 'frozen': []}
for s in (4e-3, 2e-3):
    a = evaluate(1.0, s * d)
    after['exact'].append(evaluate(1.0, a['b'] + a['step'])['dec'])
    after['frozen'].append(evaluate(1.0, a['b'] + np.linalg.solve(-s0['chi'], a['grad']))['dec'])
r_ex, r_fr = [after[k][0] / after[k][1] for k in ('exact', 'frozen')]
assert 12 < r_ex < 20 and 3 < r_fr < 5
far = np.zeros(nt)
far[-1] = -0.5                      # start from the bare nucleus at lam = 1/2
demo = maximize(0.5, far)
assert abs(demo['G'] - sh['G']) < 1e-9 and abs(demo['W'] - sh['W']) < 1e-7

# rank bound and constant: random one-body operators among the s orbitals
ns = int((ang == 0).sum())
rand = np.zeros((20, n, n))
blk = rng.standard_normal((20, ns, ns))
idx = np.where(ang == 0)[0]
rand[np.ix_(range(20), idx, idx)] = blk + blk.transpose(0, 2, 1)
R = np.array([lift(r) for r in rand])
ev0, ev1 = [np.linalg.eigvalsh(-response(s_, R, R))[::-1] for s_ in (s0, s1)]
assert ev0[ns - 2] / ev0[0] > 1e-8 and abs(ev0[ns - 1]) / ev0[0] < 1e-13 and ev1[ns - 1] / ev1[0] > 1e-7
assert abs(response(sh, lift(I)[None], ops)).max() < 1e-10

# dF/dlam with v_FA inside and outside the potential set
h, corr = 1e-3, {}
for name, o in (('full', ops), ('five', ops[:5]), ('two', ops[[1, 3]])):
    m = maximize(0.5, np.zeros(len(o)), o)
    fd = (maximize(0.5 + h, m['b'], o)['G'] - maximize(0.5 - h, m['b'], o)['G']) / (2 * h)
    corr[name] = m['c'] @ VFA @ m['c'] - c1 @ VFA @ c1
    assert abs(fd - (m['W'] - (0.0 if name == 'full' else corr[name]))) < 1e-7
assert abs(corr['two']) > 1e-6

# slope against finite differences, and orbital Goerling-Levy formula
h, fds = 5e-3, {}
for lam in (0.0, 0.5):
    fds[lam] = (maximize(lam + h, sol[lam]['b'])['W'] - maximize(lam - h, sol[lam]['b'])['W']) / (2 * h)
    assert abs(fds[lam] - slope(sol[lam])) < 1e-5
eps, mo = np.linalg.eigh(t1 + vext1 + vfa1 + np.tensordot(s0['b'], g1, 1))
phi, vir, de = mo[:, 0], mo[:, 1:], eps[1:] - eps[0]
iaib = vir.T @ np.einsum('pqrs,p,r->qs', eri, phi, phi, optimize=True) @ vir
doubles = -(iaib ** 2 / (de[:, None] + de[None, :])).sum()
y = np.sqrt(2 / de) * (vir.T @ coul(np.outer(phi, phi)) @ phi)
M = np.sqrt(2 / de)[:, None] * (vir.T @ (g1 @ phi).T)
res = y - M @ np.linalg.lstsq(M, y, rcond=1e-12)[0]
singles, singles_bare = -res @ res, -y @ y
Egl2 = doubles + singles
assert abs(2 * Egl2 - fds[0.0]) < 1e-5 and abs(2 * Egl2 - slope(s0)) < 1e-7
assert abs(singles) < 1e-5 and abs(singles_bare) > 1e-2
D0 = rdm(s0['c'])
J1, J0 = 0.5 * np.sum(D1 * coul(D1)), 0.5 * np.sum(D0 * coul(D0))
assert abs(W0 - 0.5 * J0) < 1e-8

# radial quadrature: moments, density error, von Weizsaecker energy
xr = np.linspace(np.log(1e-6), np.log(15.0), 900)
r = np.exp(xr)
wr = 4 * np.pi * r ** 3 * (xr[1] - xr[0])
ao = mol.eval_gto('GTOval_sph_deriv1', np.outer(r, [0, 0, 1.0]))
f0, fz = ao[0] @ X, ao[3] @ X
dens = lambda D: np.einsum('gp,gp->g', f0 @ D, f0)
rho, drho = dens(D1), 2 * np.einsum('gp,gp->g', f0 @ D1, fz)
assert abs(wr @ rho - 2) < 1e-7
for k, g in enumerate(gam_ang):
    fg = np.exp(-g * A0 ** 2 * r ** 2)
    assert abs(wr @ (rho * fg) - c1 @ ops[k] @ c1) < 1e-7
    assert abs(wr @ ((dens(D0) - rho) * fg)) < 1e-7
assert abs(wr @ ((dens(D0) - rho) / r)) < 1e-7
TW = wr @ (drho ** 2 / (8 * rho + 1e-300))
assert abs(Ts - TW) < 1e-3          # finite orbital and potential sets
derr = [wr @ abs(dens(rdm(s_['c'])) - rho) for s_ in (evaluate(0.0, np.zeros(nt)), s0, sh)]
assert derr[1] < 0.3 * derr[0]

# Hartree-Fock bound
hc, p = t1 + vext1, np.outer(phi, phi)
for _ in range(200):
    o_ = np.linalg.eigh(hc + coul(p))[1][:, 0]
    p = 0.5 * p + 0.5 * np.outer(o_, o_)
p = np.outer(o_, o_)
fo = (hc + coul(p)) @ o_
assert np.linalg.norm(fo - (o_ @ fo) * o_) < 1e-7
E_hf = 2 * np.sum(hc * p) + np.sum(coul(p) * p)
pk = np.outer(phi, phi)
E_det = 2 * np.sum(hc * pk) + np.sum(coul(pk) * pk)
assert abs(Ec - (E_fci - E_det)) < 1e-6 and Ec < E_fci - E_hf

row = lambda v, f: ' '.join(format(x, f) for x in v)
print(f"hartree = {EV:.6f} eV, bohr = {A0:.6f} A")
for l, m, a, q in shells:
    print(f"orbital shell l={l}: {m} exponents from {a} 1/A^2, ratio {q}")
print("potential Gaussian exponents (1/A^2):", row(gam_ang, '.2f'))
print(f"orbitals {n}, s orbitals {ns}, pair functions {len(pairs)}, potential functions {nt}")
print(f"E_FCI = {E_fci*EV:.5f} eV, E_HF = {E_hf*EV:.5f} eV")
print(f"T_1 = {s1['T']*EV:.5f} eV, V_ext = {c1@Vext@c1*EV:.5f} eV, F_1 = {F1*EV:.5f} eV")
print(f"finite-difference error: gradient {err_g*EV:.1e} eV, Hessian {err_h*EV:.1e} eV")
print(f"E0(lam=0.5) = {sh['E']*EV:.6f} eV, pyscf FCI {e_py*EV:.6f} eV")
print(f"gap to next state of any symmetry (lam=0.5) = {(e_all[1]-e_all[0])*EV:.3f} eV")
print("Newton decrement/2 from bare nucleus, lam=0.5 (eV):")
print("  " + row(np.abs(demo['hist']) * EV / 2, '.2e'))
print(f"decrement ratio on halving distance: interacting {r_ex:.2f}, frozen lam=0 {r_fr:.2f}")
for lam in (0.0, 1.0):
    print(f"-chi eigenvalues lam={lam} (eV):", row(np.linalg.eigvalsh(-sol[lam]['chi']) * EV, '.1e'))
print(f"random operators, eigenvalue {ns-1}/first at lam=0: {ev0[ns-2]/ev0[0]:.1e}")
print(f"eigenvalue {ns}/first: lam=0 {abs(ev0[ns-1])/ev0[0]:.1e}, lam=1 {ev1[ns-1]/ev1[0]:.1e}")
print("Gaussian amplitudes at lam=0 (eV):", row(s0['b'][:5] * EV, '.4f'))
print("extra weights of v_ext, v_FA at lam=0 (dimensionless):", row(s0['b'][5:], '.5f'))
print(f"int|drho| (electrons): start {derr[0]:.2e}, lam=0 {derr[1]:.2e}, lam=0.5 {derr[2]:.2e}")
print(f"int v_FA drho, lam=0.5, v_FA outside set: 5 Gaussians {corr['five']*EV:.2e} eV")
print(f"  same with Gaussians {gam_ang[1]:.2f}, {gam_ang[3]:.2f} 1/A^2 only: {corr['two']*EV:.2e} eV")
print("lam, F, W, W-W_0, T-T_s, dW/dlam (all eV)")
for lam in table[::-1]:
    s_ = sol[lam]
    print(f"{lam:.2f} " + row(np.array([s_['G'], s_['W'], s_['W'] - W0, s_['T'] - Ts, slope(s_)]) * EV, '.5f'))
print(f"int W dlam (8 nodes) = {intW*EV:.6f} eV, F_1 - F_0 = {(F1-Ts)*EV:.6f} eV")
print(f"J[rho] = {J1*EV:.5f} eV, J[rho_0] = {J0*EV:.5f} eV, E_x = W_0 - J[rho_0] = {(W0-J0)*EV:.5f} eV")
print(f"T_s = {Ts*EV:.5f} eV, T_W = {TW*EV:.5f} eV, T_c = {(s1['T']-Ts)*EV:.5f} eV")
print(f"finite-difference slope: lam=0 {fds[0.0]*EV:.5f} eV, lam=0.5 {fds[0.5]*EV:.5f} eV")
print(f"GL2 doubles = {doubles*EV:.5f} eV, singles = {singles*EV:.1e} eV")
print(f"singles without density constraint = {singles_bare*EV:.4f} eV")
print(f"E_GL2 = {Egl2*EV:.5f} eV = {Egl2:.6f} hartree")
print(f"E_c = {Ec*EV:.5f} eV = {Ec:.6f} hartree, E_c/E_GL2 = {Ec/Egl2:.4f}")
print(f"<Phi_0|H|Phi_0> = {E_det*EV:.5f} eV, E_FCI - E_HF = {(E_fci-E_hf)*EV:.5f} eV")
print("finished without a failed check")
```

Printed output:

```
hartree = 27.211386 eV, bohr = 0.529177 A
orbital shell l=0: 13 exponents from 0.18 1/A^2, ratio 2.4
orbital shell l=1: 4 exponents from 0.9 1/A^2, ratio 2.8
orbital shell l=2: 2 exponents from 4.0 1/A^2, ratio 3.2
potential Gaussian exponents (1/A^2): 0.36 1.08 3.24 9.72 29.16
orbitals 35, s orbitals 13, pair functions 192, potential functions 7
E_FCI = -78.97935 eV, E_HF = -77.86993 eV
T_1 = 78.95886 eV, V_ext = -183.71446 eV, F_1 = 104.73511 eV
finite-difference error: gradient 1.0e-06 eV, Hessian 4.1e-06 eV
E0(lam=0.5) = -68.650710 eV, pyscf FCI -68.650710 eV
gap to next state of any symmetry (lam=0.5) = 20.166 eV
Newton decrement/2 from bare nucleus, lam=0.5 (eV):
  9.67e-01 3.97e-01 1.17e-02 4.39e-05 1.61e-09 1.57e-17 1.61e-23
decrement ratio on halving distance: interacting 15.80, frozen lam=0 3.99
-chi eigenvalues lam=0.0 (eV): 1.4e-06 8.6e-04 5.8e-03 3.5e-02 2.5e-01 3.0e+00 3.1e+02
-chi eigenvalues lam=1.0 (eV): 1.4e-06 8.6e-04 5.8e-03 3.5e-02 2.5e-01 3.0e+00 2.3e+02
random operators, eigenvalue 12/first at lam=0: 4.0e-05
eigenvalue 13/first: lam=0 4.3e-17, lam=1 3.7e-04
Gaussian amplitudes at lam=0 (eV): 7.3575 5.1466 12.1692 3.8616 1.5372
extra weights of v_ext, v_FA at lam=0 (dimensionless): 0.00066 -0.75959
int|drho| (electrons): start 1.00e-02, lam=0 8.15e-05, lam=0.5 6.12e-05
int v_FA drho, lam=0.5, v_FA outside set: 5 Gaussians -2.53e-06 eV
  same with Gaussians 1.08, 9.72 1/A^2 only: 4.56e-04 eV
lam, F, W, W-W_0, T-T_s, dW/dlam (all eV)
0.00 77.97625 27.87010 0.00000 -0.00000 -2.50852
0.25 84.86779 27.27165 -0.59846 0.07363 -2.28294
0.50 91.61654 26.72676 -1.14335 0.27691 -2.07983
0.75 98.23518 26.22997 -1.64013 0.58645 -1.89779
1.00 104.73511 25.77626 -2.09385 0.98260 -1.73499
int W dlam (8 nodes) = 26.758861 eV, F_1 - F_0 = 26.758861 eV
J[rho] = 55.74021 eV, J[rho_0] = 55.74021 eV, E_x = W_0 - J[rho_0] = -27.87010 eV
T_s = 77.97625 eV, T_W = 77.97625 eV, T_c = 0.98260 eV
finite-difference slope: lam=0 -2.50852 eV, lam=0.5 -2.07984 eV
GL2 doubles = -1.25426 eV, singles = -1.2e-13 eV
singles without density constraint = -4.0591 eV
E_GL2 = -1.25426 eV = -0.046093 hartree
E_c = -1.11124 eV = -0.040837 hartree, E_c/E_GL2 = 0.8860
<Phi_0|H|Phi_0> = -77.86811 eV, E_FCI - E_HF = -1.10942 eV
finished without a failed check
```
